# Scaling collapse at the metal-insulator transition and its density-window bias: a numerical check

```python
# Result under test: a scaling collapse of conductivity curves sigma(n,T),
#   ln sigma = const + x ln(tau) + G(s tau^-y),  s = t + b t^2,
# returns n_c, mu = x/y and (if mu = nu) z = 1/x; leaving out b biases them,
# to first order by the least-squares projection of b t^2 tau^-y G'.
# Symbols: t = n/n_c - 1, tau = T/T_STAR, w = half width of density window,
# mu = conductivity exponent, z = dynamical exponent, b = field curvature.
# Densities are in 1e18 cm^-3, conductivities in S/cm, temperatures in K.
import numpy as np
from numpy.polynomial.chebyshev import chebvander
from numpy.polynomial.hermite_e import hermegauss
from scipy import constants as const
from scipy.optimize import least_squares

NC, MU, Z, B = 3.5, 1.2, 2.5, -1.0
X, Y = 1 / Z, 1 / (Z * MU)
KAPPA, P, T_STAR, G_AMP = 1.0, 1 / (2 * Y), 10.0, 0.1
NOISE = 0.01
SPACING = (NC * 1e24) ** (-1 / 3)
SIGMA0 = G_AMP * const.e**2 / (const.hbar * SPACING) / 100
TAU = np.geomspace(0.05, 1.0, 12) / T_STAR
OFFSETS = np.arange(-30, 31) / 100
ORDERS = {0.05: 4, 0.10: 5, 0.15: 5, 0.20: 6, 0.30: 8}


def log_scaling(u):
    a = np.arcsinh(u / 2)
    return MU * a + KAPPA * (1 - np.exp(-P * a))


def scaling_slope(u):
    a = np.arcsinh(u / 2)
    return (MU + KAPPA * P * np.exp(-P * a)) / np.sqrt(u * u + 4)


def log_sigma(t, tau, b):
    s = t + b * t * t
    return np.log(SIGMA0) + X * np.log(tau) + log_scaling(s * tau**-Y)


def mesh(offsets, tau):
    t, ta = np.meshgrid(offsets, tau, indexing="ij")
    return t.ravel(), ta.ravel()


def window(w):
    return mesh(OFFSETS[np.abs(OFFSETS) <= w + 1e-9], TAU)


def collapse_fit(density, tau, data, order, free_b=False, start=(3.4, 0.4)):
    """Return n_c, y, x, b and the residual variance of the best collapse."""
    def basis(q):
        t = density / q[0] - 1
        s = t + q[2] * t * t if free_b else t
        u = s * tau ** -q[1]
        poly = chebvander(u / np.abs(u).max(), order)
        return np.column_stack([np.log(tau), poly])

    def residual(q):
        ortho = np.linalg.qr(basis(q))[0]
        return data - ortho @ (ortho.T @ data)

    first = list(start) + ([0.0] if free_b else [])
    sol = least_squares(residual, first, method="lm",
                        xtol=1e-12, ftol=1e-12, gtol=1e-12)
    x = np.linalg.lstsq(basis(sol.x), data, rcond=None)[0][0]
    free = len(data) - (order + 2 + len(first))
    b = sol.x[2] if free_b else 0.0
    return sol.x[0], sol.x[1], x, b, 2 * sol.cost / free


def errors(fit):
    """Errors of n_c (relative), mu and z against the input values."""
    return np.array([fit[0] / NC - 1, fit[2] / fit[1] - MU, 1 / fit[2] - Z])


def sensitivity(t, tau, order):
    """Linear response of (n_c relative, mu, z) to a change of ln sigma."""
    u = t * tau**-Y
    g = scaling_slope(u)
    jac = np.column_stack([-(1 + t) * tau**-Y * g, -np.log(tau) * u * g,
                           np.log(tau), chebvander(u / np.abs(u).max(), order)])
    d_nc, d_y, d_x = np.linalg.pinv(jac)[:3]
    return np.array([d_nc, d_x / Y - X * d_y / Y**2, -d_x / X**2])


def omitted_term(t, tau, b):
    return b * t * t * tau**-Y * scaling_slope(t * tau**-Y)


def refit_bias(t, tau, b, order):
    """Change of the fitted values when b is switched on in the data."""
    n = NC * (1 + t)
    on = errors(collapse_fit(n, tau, log_sigma(t, tau, b), order))
    off = errors(collapse_fit(n, tau, log_sigma(t, tau, 0.0), order))
    return on - off


# Limits of the synthetic curves, from numerical slopes.
metal = (log_sigma(0.2, 1e-12, 0) - log_sigma(0.1, 1e-12, 0)) / np.log(2)
assert abs(metal - MU) < 1e-3
zero_t = np.log(SIGMA0) + KAPPA + MU * np.log(0.1)
deficit = [1 - np.exp(log_sigma(0.1, q, 0) - zero_t) for q in (1e-15, 1e-16)]
metal_power = np.log(deficit[0] / deficit[1]) / np.log(10)
assert abs(metal_power - 0.5) < 0.01
hop = [np.log(SIGMA0) - log_sigma(-0.1, q, 0) for q in (1e-12, 1e-13)]
hop_power = np.log(hop[0] / hop[1]) / np.log(10)
assert abs(hop_power + 0.5) < 0.005

# First-order bias formula against complete refits with a small b.
t, tau = window(0.30)
small_refit = refit_bias(t, tau, -0.01, 8)
small_linear = sensitivity(t, tau, 8) @ omitted_term(t, tau, -0.01)
assert np.allclose(small_refit, small_linear, rtol=0.05, atol=2e-5)

# Linear scaling function fitted at order 1: only n_c is biased at first order.
b_lin = 0.01
line = X * np.log(tau) + 1.35 * (t + b_lin * t * t) * tau**-Y
fit = collapse_fit(NC * (1 + t), tau, line, 1)
lin_shift, lin_formula = fit[0] / NC - 1, -b_lin * np.mean(t * t)
assert abs(lin_shift / lin_formula - 1) < 0.02
assert max(abs(fit[1] - Y), abs(fit[2] - X)) < 0.05 * b_lin * 0.30

# Growth of the bias with window width, in two ways of choosing T.
unit = np.linspace(-1, 1, 61)
fixed = [refit_bias(*mesh(w * unit, TAU), B, 5) for w in (0.02, 0.01)]
fixed_ratio = fixed[0] / fixed[1]
assert np.all(np.abs(fixed_ratio - 4) < 0.4)
scaled = [refit_bias(*mesh(w * unit, TAU * (w / 0.30) ** (1 / Y)), B, 8)
          for w in (0.01, 0.005)]
scaled_ratio = scaled[0] / scaled[1]
assert np.all(np.abs(scaled_ratio - np.array([4, 2, 2])) < [0.4, 0.2, 0.2])

print(f"input n_c {NC} e18 cm^-3, mu {MU}, z {Z}, b {B}")
print(f"x {X:.4f}, y {Y:.4f}, p {P:.2f}, kappa {KAPPA}, T* {T_STAR} K")
print(f"donor spacing {SPACING*1e9:.2f} nm, amplitude g {G_AMP}")
print(f"sigma_0 {SIGMA0:.2f} S/cm, reading noise {100*NOISE:.1f} %")
print(f"{len(OFFSETS)} densities, {len(TAU)} temperatures 0.05 to 1 K")
for off in (-0.3, -0.1, 0.0, 0.1, 0.3):
    cold, warm = np.exp(log_sigma(off, TAU[[0, -1]], B))
    print(f"t {off:+.1f}: sigma(0.05 K) {cold:.3f}, (1 K) {warm:.3f} S/cm")
t_es = T_STAR * KAPPA**2 * abs(-0.3 + B * 0.09) ** (1 / Y)
print(f"hopping temperature T_ES at t=-0.3: {t_es:.3f} K")
print(f"limits: mu {metal:.4f}, T powers {metal_power:.3f}, {hop_power:.3f}")
print("b=-0.01, w=30%: 1e3*(dn_c/n_c, dmu, dz)")
print("  refit  ", np.round(1e3 * small_refit, 4))
print("  formula", np.round(1e3 * small_linear, 4))
print(f"linear G: dn_c/n_c {lin_shift:.3e}, formula {lin_formula:.3e}")
print("bias ratio on doubling w (n_c, mu, z):")
print("  fixed T ", np.round(fixed_ratio, 3))
print("  scaled T", np.round(scaled_ratio, 3))

# Bias and scatter for each window.
rng = np.random.default_rng(12345)
PERCENT = np.array([100, 1, 1])
total, bias_of, scatter_of = {}, {}, {}
print("errors listed as: n_c [%], mu, z")
for w, order in ORDERS.items():
    t, tau = window(w)
    n, clean = NC * (1 + t), log_sigma(t, tau, B)
    base = collapse_fit(n, tau, clean, order)
    bias = errors(base)
    cut = errors(collapse_fit(n, tau, log_sigma(t, tau, 0), order))
    first_order = sensitivity(t, tau, order) @ omitted_term(t, tau, B)
    fits = [collapse_fit(n, tau, clean + NOISE * rng.standard_normal(len(t)),
                         order) for _ in range(100)]
    sample = np.array([errors(f) for f in fits])
    scatter = sample.std(axis=0, ddof=1)
    chi2 = np.mean([f[4] for f in fits]) / NOISE**2
    assert np.all(np.abs(sample.mean(axis=0) - bias) < 0.6 * scatter)
    bias_of[w], scatter_of[w] = bias, scatter
    total[w] = np.hypot(bias[1], scatter[1])
    print(f"w {100*w:.0f}% order {order}: bias", np.round(bias * PERCENT, 4))
    print("  scatter", np.round(scatter * PERCENT, 4),
          f"total mu {total[w]:.4f}")
    print(f"  1st-order dmu {first_order[1]:.4f}, truncation {cut[1]:.1e},"
          f" chi2 {chi2:.3f}")
assert np.max(np.abs(bias_of[0.30]) / scatter_of[0.30]) > 3
best = min(total, key=total.get)
print(f"of these five windows, smallest total mu error: w = {100*best:.0f} %")

# Wide window with the curvature b fitted.
t, tau = window(0.30)
n, clean = NC * (1 + t), log_sigma(t, tau, B)
cured = collapse_fit(n, tau, clean, 8, free_b=True)
finer = collapse_fit(n, tau, clean, 10, free_b=True)
assert abs(errors(cured)[1]) < 0.02 and abs(errors(cured)[2]) < 0.03
assert abs(cured[3] - B) < 0.05
fits = [collapse_fit(n, tau, clean + NOISE * rng.standard_normal(len(t)), 8,
                     free_b=True) for _ in range(60)]
cured_scatter = np.std([errors(f) for f in fits], axis=0, ddof=1)
cured_chi2 = np.mean([f[4] for f in fits]) / NOISE**2
print("w 30%, b free: bias", np.round(errors(cured) * PERCENT, 4),
      f"b {cured[3]:.4f}")
print("  scatter", np.round(cured_scatter * PERCENT, 4),
      f"chi2 {cured_chi2:.3f}")
print(f"  order 8 to 10 shifts mu by {errors(finer)[1]-errors(cured)[1]:.1e}")

# One noisy data set: start from zero curvature, then close the window.
noisy = clean + NOISE * rng.standard_normal(len(t))
curves = noisy.reshape(len(OFFSETS), len(TAU))
bend = np.polyfit(np.log(TAU), curves.T, 2)[0]
fine = np.linspace(-0.3, 0.3, 1201)
guess = NC * (1 + fine[np.argmin(np.abs(np.polyval(
    np.polyfit(OFFSETS, bend, 4), fine)))])
print(f"one data set: start n_c {guess:.3f} e18 cm^-3")
centre = guess
for w in (0.30, 0.20, 0.10):
    keep = np.abs(n / centre - 1) <= w + 1e-9 if w < 0.30 else n > 0
    fit = collapse_fit(n[keep], tau[keep], noisy[keep], ORDERS[w],
                       start=(centre, 0.4))
    centre = fit[0]
    print(f"  w {100*w:.0f}%: n_c {fit[0]:.3f}, mu {fit[2]/fit[1]:.3f},"
          f" z {1/fit[2]:.3f}")
assert abs(errors(fit)[1]) < abs(bias_of[0.10][1]) + 4 * scatter_of[0.10][1]

# Effects left out of the model, as shifts of mu and z in two fits.


def disturbed(t, tau, effect):
    if effect == "heating 0.04 K":
        hot = (tau**5 + (0.04 / T_STAR) ** 5) ** 0.2
        return log_sigma(t, hot, B)
    if effect == "density rms 1%":
        nodes, weights = hermegauss(15)
        parts = [wt * np.exp(log_sigma(t + 0.01 * q, tau, B))
                 for q, wt in zip(nodes, weights)]
        return np.log(sum(parts) / weights.sum())
    if effect == "amplitude n^(1/3)":
        return log_sigma(t, tau, B) + np.log1p(t) / 3
    return log_sigma(t, tau, B) + np.log1p(0.05 * np.sqrt(tau * T_STAR))


print("neglected: (dmu, dz) w 10% | w 30% with b free")
t10, tau10 = window(0.10)
for effect in ("heating 0.04 K", "density rms 1%", "amplitude n^(1/3)",
               "irrelevant 5% at 1 K"):
    narrow = errors(collapse_fit(NC * (1 + t10), tau10,
                                 disturbed(t10, tau10, effect), 5))
    wide = errors(collapse_fit(n, tau, disturbed(t, tau, effect), 8, True))
    a, c = narrow - bias_of[0.10], wide - errors(cured)
    print(f"  {effect}: {a[1]:+.4f} {a[2]:+.4f} | {c[1]:+.4f} {c[2]:+.4f}")
row = sensitivity(t10, tau10, 5)[1]
reading = NOISE * np.linalg.norm(row)
geometry = 0.01 * np.linalg.norm(row.reshape(-1, len(TAU)).sum(axis=1))
assert abs(reading / scatter_of[0.10][1] - 1) < 0.35
print(f"w 10% mu scatter: 1% reading {reading:.4f}, 1% geometry {geometry:.4f}")
mass = (0.19**2 * 0.92) ** (1 / 3)
k_fermi = (3 * np.pi**2 * NC * 1e24 / 6) ** (1 / 3)
t_fermi = (const.hbar * k_fermi) ** 2 / (2 * mass * const.m_e * const.k)
length = SPACING * TAU[0] ** (-1 / Z)
print(f"six valleys, mass {mass:.3f} m_e: Fermi temperature {t_fermi:.1f} K")
print(f"thermal length at 0.05 K {length*1e9:.1f} nm,"
      f" over 0.3 mm wafer {length/3e-4:.1e}")
print("verified")
```

Printed output:

```
input n_c 3.5 e18 cm^-3, mu 1.2, z 2.5, b -1.0
x 0.4000, y 0.3333, p 1.50, kappa 1.0, T* 10.0 K
donor spacing 6.59 nm, amplitude g 0.1
sigma_0 36.96 S/cm, reading noise 1.0 %
61 densities, 12 temperatures 0.05 to 1 K
t -0.3: sigma(0.05 K) 0.049, (1 K) 3.867 S/cm
t -0.1: sigma(0.05 K) 1.655, (1 K) 10.515 S/cm
t +0.0: sigma(0.05 K) 4.439, (1 K) 14.713 S/cm
t +0.1: sigma(0.05 K) 8.380, (1 K) 18.917 S/cm
t +0.3: sigma(0.05 K) 15.943, (1 K) 25.627 S/cm
hopping temperature T_ES at t=-0.3: 0.593 K
limits: mu 1.2000, T powers 0.498, -0.500
b=-0.01, w=30%: 1e3*(dn_c/n_c, dmu, dz)
  refit   [-0.0819  0.3746  0.9729]
  formula [-0.084   0.3794  0.9537]
linear G: dn_c/n_c -3.100e-04, formula -3.100e-04
bias ratio on doubling w (n_c, mu, z):
  fixed T  [3.967 3.986 3.933]
  scaled T [3.817 1.954 2.069]
errors listed as: n_c [%], mu, z
w 5% order 4: bias [-0.1033  0.0021 -0.0039]
  scatter [0.4156 0.0332 0.0431] total mu 0.0333
  1st-order dmu 0.0033, truncation -2.3e-07, chi2 1.012
w 10% order 5: bias [-0.3191  0.0096 -0.0085]
  scatter [0.3274 0.0131 0.0329] total mu 0.0162
  1st-order dmu 0.0133, truncation 2.7e-07, chi2 1.084
w 15% order 5: bias [-0.3159  0.0169  0.0184]
  scatter [0.2907 0.0075 0.0296] total mu 0.0185
  1st-order dmu 0.0259, truncation 2.0e-06, chi2 1.461
w 20% order 6: bias [0.2622 0.017  0.1079]
  scatter [0.2387 0.0049 0.0245] total mu 0.0177
  1st-order dmu 0.0363, truncation -1.8e-06, chi2 2.222
w 30% order 8: bias [ 6.133  -0.0188  0.7765]
  scatter [0.3406 0.0044 0.0362] total mu 0.0193
  1st-order dmu 0.0379, truncation -2.3e-06, chi2 5.323
of these five windows, smallest total mu error: w = 10 %
w 30%, b free: bias [ 0.0003 -0.      0.    ] b -1.0000
  scatter [0.168  0.0058 0.0166] chi2 1.006
  order 8 to 10 shifts mu by 9.9e-06
one data set: start n_c 3.491 e18 cm^-3
  w 30%: n_c 3.704, mu 1.184, z 3.241
  w 20%: n_c 3.533, mu 1.104, z 2.705
  w 10%: n_c 3.481, mu 1.204, z 2.464
neglected: (dmu, dz) w 10% | w 30% with b free
  heating 0.04 K: +0.0260 -0.1623 | +0.0995 -0.2306
  density rms 1%: +0.0022 -0.0044 | +0.0052 -0.0078
  amplitude n^(1/3): +0.0780 +0.0127 | +0.0582 +0.0504
  irrelevant 5% at 1 K: +0.0482 -0.1740 | +0.0698 -0.1689
w 10% mu scatter: 1% reading 0.0149, 1% geometry 0.0249
six valleys, mass 0.321 m_e: Fermi temperature 91.9 K
thermal length at 0.05 K 54.8 nm, over 0.3 mm wafer 1.8e-04
verified
```
